# A Huge Magneto-Seebeck Ratio Need Not Mean a Large Voltage

Suppose two magnetic tunnel junctions are candidates for a memory cell that is read by heating one electrode. The first has a magneto-Seebeck ratio of 280 percent, the second one of about 30,000 percent in magnitude. Whoever picks the second for its ratio may get a quarter of the voltage. Both junctions occur in the model below, at the same temperature drop.

## The belief and its appeal

Let $S_P$ and $S_{AP}$ be the Seebeck coefficients with the electrode magnetizations parallel and antiparallel. The tunneling magneto-Seebeck ratio is

$$
\mathrm{TMS}=\frac{S_P-S_{AP}}{\min(|S_P|,|S_{AP}|)} .
$$

The belief is that a larger $|\mathrm{TMS}|$ means a larger readout signal. It has two good reasons behind it. The tunneling magnetoresistance, $\mathrm{TMR}=G_P/G_{AP}-1$ with $G$ the conductance, has a similar form and is a useful guide to electrical readout. Also, if the temperature drop $\Delta T$ across the barrier is the same in both states, its size cancels from TMS, which can then be found from two voltages and the sign of $\Delta T$.

The comparison with TMR fails at one point. A conductance is positive, whereas a Seebeck coefficient can have either sign and can pass through zero. The change of the open-circuit voltage (cold electrode minus hot) on switching from antiparallel to parallel is

$$
\Delta V=(S_P-S_{AP})\,\Delta T ,\qquad
|\Delta V|=|\mathrm{TMS}|\,\min(|S_P|,|S_{AP}|)\,|\Delta T| .
$$

The second form shows the trap: the ratio may be large because the factor beside it is small.

## Why a Seebeck coefficient can vanish

Assume coherent, elastic transport with transmission $\tau(E)$. The hot electrode has temperature $T+\Delta T$ and chemical potential $\mu+\Delta\mu$; the cold one has $T$ and $\mu$. The net electron flow from hot to cold is proportional to $\int\tau(E)(f_h-f_c)\,dE$. The Fermi function depends on $(E-\mu)/kT$, so to first order

$$
f_h-f_c=\left(-\frac{\partial f}{\partial E}\right)
\left[\Delta\mu+\frac{E-\mu}{T}\,\Delta T\right].
$$

Define

$$
L_n=\int \tau(E)\,(E-\mu)^n\left(-\frac{\partial f}{\partial E}\right)dE .
$$

Zero current requires $L_0\Delta\mu+L_1\Delta T/T=0$. With $e>0$, the electron charge is $-e$, so $\Delta\mu=-e(V_h-V_c)$. Using the convention $S=-(V_h-V_c)/\Delta T$,

$$
S=\frac{\Delta\mu}{e\,\Delta T}=-\frac{1}{eT}\frac{L_1}{L_0}.
$$

$L_0$ sets the conductance and is positive. $L_1$ weighs transport above the Fermi level against transport below it, and vanishes when the two balance. At such a point the junction still conducts, but a small temperature difference produces no voltage to first order.

## The ratio near the zero

Let $S_{AP}$ vanish at $\mu=\mu_0$, where $S_P=S_0\neq0$. Writing $x=E-\mu$ puts the dependence on $\mu$ into $\tau_{AP}(\mu+x)$ alone. Hence $dL_1/d\mu=M_1$, where $M_1$ is $L_1$ with $\tau_{AP}$ replaced by $d\tau_{AP}/dE$. Differentiating the quotient gives

$$
\frac{dS_{AP}}{d\mu}=-\frac{1}{eT}\left(\frac{M_1}{L_0}-\frac{L_1}{L_0^2}\frac{dL_0}{d\mu}\right),
$$

and the second term drops out at $\mu_0$, where $L_1=0$. Call the resulting slope $a=-M_1/(eTL_0)$ and assume it is not zero. With $\delta=\mu-\mu_0$ small, $S_{AP}\approx a\delta$ is the smaller coefficient, and

$$
\mathrm{TMS}\approx\frac{S_0}{|a|\,|\delta|},\qquad
\Delta V\to S_0\,\Delta T .
$$

The ratio diverges on both sides with the sign of $S_0$. The signal goes smoothly to a finite value, set by the coefficient that does not vanish. If $S_P$ vanishes instead and $S_{AP}$ survives, the ratio diverges with the sign opposite to that of $S_{AP}$, and $\Delta V\to-S_{AP}\,\Delta T$.

## What sets the signal

At low temperature, expand $\tau(E)$ about $\mu$. The function $-\partial f/\partial E$ is even in $x$ and has second moment $\pi^2k^2T^2/3$. To leading order $L_0=\tau(\mu)$ and $L_1=(\pi^2k^2T^2/3)\,\tau'(\mu)$, so

$$
S=-A\,\frac{d\ln\tau}{dE}\bigg|_\mu,\qquad A=\frac{\pi^2k^2T}{3e}.
$$

In the same limit $G\propto\tau(\mu)$. Subtracting the two states gives

$$
S_P-S_{AP}=-A\,\frac{d}{dE}\ln\frac{\tau_P}{\tau_{AP}}
=-A\,\frac{d}{dE}\ln(1+\mathrm{TMR}).
$$

The signal therefore measures how fast the magnetoresistance changes with energy. A zero of $S_{AP}$ has no special place in this formula.

Now take identical electrodes with majority weight 1 and minority weight $d(E)<1$, and a spin-independent barrier factor $B(E)$. In the parallel state majority couples to majority and minority to minority; in the antiparallel state each couples to the other:

$$
\tau_P=(1+d^2)B,\qquad \tau_{AP}=2dB .
$$

With $\beta=d\ln B/dE$ and $d'=dd/dE$, the leading-order coefficients are

$$
S_P=-A\left(\beta+\frac{2dd'}{1+d^2}\right),\qquad
S_{AP}=-A\left(\beta+\frac{d'}{d}\right).
$$

Their difference is

$$
S_P-S_{AP}=A\,\frac{d'}{d}\left(1-\frac{2d^2}{1+d^2}\right)
=A\,\frac{d'}{d}\,\frac{1-d^2}{1+d^2}.
$$

The barrier slope $\beta$ has cancelled. It decides where $S_{AP}$ vanishes, namely where $d'/d=-\beta$. Inserting that condition gives the signal per kelvin at the divergence, $-A\beta(1-d^2)/(1+d^2)$. To this order its magnitude is below $A\beta$, however large the ratio becomes.

## Numbers for a model junction

The barrier is 1.0 nm thick and $\phi=3.0$ eV high, with effective mass 0.4 of the electron mass. Energies are measured from the centre of a minority peak,

$$
d(E)=0.08+0.24\,e^{-E^2/2w^2},\qquad w=0.10\ \mathrm{eV}.
$$

The barrier factor is $B=e^{-2\kappa t}$, with thickness $t$ and $\kappa=\sqrt{2m(\phi-E)}/\hbar$. Since $d\kappa/dE=-\kappa/[2(\phi-E)]$, the slope is $\beta=\kappa t/(\phi-E)$. At $E=0$, $\kappa=5.61$ nm$^{-1}$ and $\beta=5.61/3.0=1.87$ eV$^{-1}$. At 300 K, $A=7.33$ µV/K per eV$^{-1}$, so $A\beta=13.7$ µV/K at $E=0$. The slope grows with energy, and the bound uses its value at the zero: at 287 meV $A\beta=14.4$ µV/K, just above the 14.20 µV/K found at the second zero below.

The Fermi level $\mu$ is moved relative to the peak, with the bands, the temperature of 300 K and $\Delta T=0.1$ K held fixed. The values below use the full thermal integrals. $S_{AP}$ vanishes at $\mu=28.3$ meV and again at 287 meV. The first zero has $S_P=-11.93$ µV/K and hence

$$
\Delta V=(-11.93\ \text{µV/K})(0.1\ \mathrm{K})=-1.19\ \text{µV}.
$$

The slope there is $a=0.391$ µV/K per meV, so $|\mathrm{TMS}|\,|\delta|$ tends to $11.93/0.391=30.5$ meV. Around this zero:

| $\delta$ (meV) | $S_{AP}$ (µV/K) | TMS (%) | $\Delta V$ (µV) |
|---:|---:|---:|---:|
| −1.0 | −0.391 | −2963 | −1.159 |
| −0.1 | −0.039 | −30459 | −1.190 |
| 0.1 | 0.039 | −30642 | −1.197 |
| 1.0 | 0.390 | −3147 | −1.227 |

Moving from $\delta=-1.0$ to $-0.1$ meV multiplies the ratio by ten and raises the signal by 3 percent. The antiparallel voltage at $\delta=0.1$ meV is only 0.039 µV/K times 0.1 K, or 3.9 nV. The ratio of 30,000 percent reports the smallness of that voltage. These two ratios are linear-response values at 300 K; with the cold side at 300 K and the hot side at 300.1 K they move by about 1 percent.

On the low-energy side of the peak the largest signal occurs at $\mu=-171$ meV. There $S_P=-15.62$ and $S_{AP}=-59.39$ µV/K, so the difference is 43.8 µV/K and

$$
\mathrm{TMS}=\frac{43.8}{15.62}=280\%,\qquad \Delta V=4.38\ \text{µV}.
$$

This is 3.7 times the signal at the first divergence, with a ratio that looks modest beside it.

## The same signal with any ratio

Connecting leads also carry a temperature drop and add a voltage. If that voltage does not depend on the magnetic state, it adds the same amount $c$ to both effective coefficients. The difference is unchanged, while $\min(|S_P+c|,|S_{AP}+c|)$ can be brought as close to zero as desired by choice of $c$.

At the peak centre, $\mu=0$, the junction has $S_P=-13.41$ and $S_{AP}=-11.31$ µV/K. Its ratio is −19 percent and its signal −0.21 µV. A lead contribution $c=11.21$ µV/K leaves $S_{AP}+c=-0.10$ µV/K. The ratio becomes about −2100 percent and the signal is still −0.21 µV. With the same leads, the setting at −171 meV would have a ratio of $43.8/|-15.62+11.21|$, about 990 percent, and would still give 4.38 µV.

A huge ratio does not imply a small signal either. At $\mu=159$ meV, $S_{AP}=30.99$ µV/K and the signal is −4.29 µV. Leads with $c=-30.99$ µV/K would make the ratio diverge at that large signal. The ratio alone settles neither case.

The small difference at the peak centre is itself a thermal effect, since the leading-order formula gives zero where $d'=0$. With $B\approx B(0)(1+\beta x)$ and an even electrode weight, $L_1/L_0$ is $\beta$ times the mean of $x^2$, weighted by $-\partial f/\partial E$ and by $d$ (AP) or $1+d^2$ (P). Because $d/(1+d^2)$ grows with $d$ for $d<1$, the AP weight is more concentrated at the centre. Its mean of $x^2$ is smaller, and so is $|S_{AP}|$.

## When both coefficients vanish together

The divergence was derived for the case in which the other coefficient survives. If both vanish linearly at the same point, with nonzero slopes, the ratio stays finite. Remove the barrier slope, $\beta=0$, and both coefficients vanish at the peak centre. Near it, at low temperature,

$$
\frac{S_P}{S_{AP}}=\frac{2d^2}{1+d^2}<1 ,
$$

so $S_P$ is the smaller in magnitude and

$$
|\mathrm{TMS}|\to\frac{1+d^2}{2d^2}-1=\frac{1-d^2}{2d^2}.
$$

For $d=0.32$ this is 438 percent; the full integrals at 10 K, close to the centre, give 438.5 percent. The ratio stays finite while the signal goes to zero. At the centre itself the ratio is undefined.

## Relation to real junctions

The thickness, the TMR of 83 to 245 percent at the peak centre and the two settings of largest signal, and the assumed resistance-area product of 10 Ω µm² are in the rough range of MgO junctions with ferromagnetic metal electrodes. The barrier height and mass are effective parameters, and the single minority peak is schematic. In MgO a 3 eV barrier places the Fermi level near midgap, where a one-band parabola overstates $\beta$. A two-band dispersion with a gap of 7.8 eV gives $\beta=0.55$ eV$^{-1}$, a difference of −3.5 µV/K at the first zero and a ratio near 790 percent at the largest signal. That signal stays near 43 µV/K and is then 12 rather than 3.7 times the signal at the first divergence. The resistance-area product is set separately, not computed from this barrier (a simple tunnelling estimate for it gives of order $10^3$ Ω µm², far above the assumed value), and enters only the estimate of electron heat conductance below. The drop of 0.1 K is demanding: with a rough interface heat conductance of $10^8$ W/(m² K) it needs a heat flux of $10^7$ W/m². Real junctions break the assumption of purely elastic, spin-conserving tunnelling. Mixing 5 percent of each configuration into the other, a crude stand-in for magnon-assisted tunnelling, lowers the difference at −171 meV from 43.8 to 36.4 µV/K, or by 17 percent. True inelastic transport and the real band structure are not included.

At this setting, the other corrections estimated here change the difference by less. At −171 meV the low-temperature formula gives 49.5 µV/K, 13 percent above the full integral. Including transverse momentum there raises $S_P$ by 1.08 and $S_{AP}$ by 1.15 µV/K, which nearly cancels in the difference. At the first zero the same correction gives $S_P=-10.8$ and $S_{AP}=0.94$ µV/K, which brings the ratio down to about 1250 percent in magnitude. The electron heat conductance is roughly 1 percent or less of the assumed interface value, so at fixed heat flux the magnetic state should hardly change $\Delta T$.

For the size of the open-circuit signal at a given $\Delta T$, junctions should therefore be compared by $|S_P-S_{AP}|$. Junction resistance and noise, which also matter for readout, are not treated here. Quoting $S_P$, $S_{AP}$ and $\Delta T$ beside the ratio shows whether a large value comes from a large numerator or a vanishing denominator. The numerical output below lists the main computed values.

## Computed results

```
Barrier: 1.0 nm, 3.0 eV, mass 0.4 m_e
Minority weight: base 0.08, peak 0.24, width 0.10 eV
Temperature 300 K, drop on barrier 0.1 K
Barrier decay constant at E=0: 5.61 1/nm
Log slope of barrier factor at E=0: 1.87 1/eV
pi^2 k^2 T/(3e) at 300 K: 7.33 uV/K per 1/eV
Zeros of S_AP at mu = 28.30, 286.97 meV
Largest signal, below peak: mu = -171.2 meV, TMR = 245 %
  S_P = -15.62, S_AP = -59.39, S_P-S_AP = 43.78 uV/K
  TMS = 280 %, signal = 4.378 uV
Peak centre: mu = 0.0 meV, TMR = 83 %
  S_P = -13.41, S_AP = -11.31, S_P-S_AP = -2.10 uV/K
  TMS = -19 %, signal = -0.210 uV
Largest signal, above peak: mu = 159.4 meV, TMR = 237 %
  S_P = -11.88, S_AP = 30.99, S_P-S_AP = -42.87 uV/K
  TMS = -361 %, signal = -4.287 uV
At zero 1: S_P = -11.93 uV/K, signal = -1.193 uV
At zero 2: S_P = -14.20 uV/K, signal = -1.420 uV
TMR at zero 1: 88 %
Open-circuit signal at zero 1, full current: -1.193 uV
Slope of S_AP at zero 1: 0.391 uV/K per meV
Limit of |TMS|*|mu-mu0| at zero 1: 30.55 meV
Near zero 1: offset (meV), S_AP (uV/K), TMS (%), signal (uV)
   -10.0   -3.9453       -215   -0.847
    -1.0   -0.3910      -2963   -1.159
    -0.1   -0.0391     -30459   -1.190
     0.1    0.0390     -30642   -1.197
     1.0    0.3901      -3147   -1.227
    10.0    3.8566       -398   -1.536
Largest signal below peak / signal at zero 1: 3.67
Lead contribution added at peak centre: 11.21 uV/K
  S_AP left: -0.10 uV/K, TMS = -2099 %, signal = -0.210 uV
Common zero, no barrier slope, 10 K: |TMS| = 438.5 %, formula 438.3 %
Sizes of neglected effects:
  transverse momentum, below peak: S_P +1.08, S_AP +1.15 uV/K
  low-T formula at 300 K, below peak: S_P-S_AP = 49.51 uV/K
  drop of 10 K: signal per kelvin changes by -0.003 %
  zero 1 setting used at 310 K: S_AP = -0.083 uV/K, TMS = -14871 %
  electron heat conductance (RA = 10 ohm um^2): 7.45e+05 W/(m^2 K)
  its share of a rough phonon value 1e+08 W/(m^2 K): 0.75 %
  emission over barrier / tunnelling: about 10^-46
  5 % spin mixing, below peak: S_P-S_AP = 36.39 uV/K
```
